Time reversal and spin-valley locking: an inverse problem

Constraints

Take one electron in a periodic potential, with spin-orbit coupling and no magnetic field. H commutes with the antiunitary T = −iσ_y C (C: complex conjugation), and T² = −1. T reverses k and spin, so

E_n(−k) = E_n(k), with opposite spins.

For a nondegenerate band the periodic part obeys u(−k) = Tu(k) up to a phase. The connection A = i⟨u|∇_k u⟩ is then even up to a gradient, and the Berry curvature Ω = ∂A_y/∂k_x − ∂A_x/∂k_y is odd.

Antiunitarity gives ⟨ψ|Tψ⟩ = ⟨T²ψ|Tψ⟩ = −⟨ψ|Tψ⟩ = 0. Hence levels are Kramers degenerate where k = −k + G, G a reciprocal lattice vector. If inversion P is also a symmetry, PT fixes k and (PT)² = −1: every band is doubly degenerate at all k.

For one spin doublet, H(k) = ε(k) + b(k)·σ. T reverses σ, so ε is even and the splitting field b is odd.

Model

Represent monolayer MoS₂ by an assumed D₃ₕ layer, without inversion. Its lattice constant is assumed equal to the bulk value a = 3.16 Å (300 K, compiled in arXiv:1605.07067). The valleys lie at τK, with τ = ±1, K = (4π/3a, 0) and |K| = 1.33 Å⁻¹. Since 2K·(a, 0) = 8π/3 is no multiple of 2π, T permits splitting there.

Assume a valence orbital even under z → −z. This mirror acts as −iσ_z, so b lies along z and s = ±1, the eigenvalue of σ_z, labels the bands. Threefold rotation makes them isotropic to second order in q = k − τK. Assume parabolas with one hole mass m:

E = E₀ + τsΔ/2 + sZ + τW − ħ²q²/2m.

T reverses τ, s and q, and so requires Z = W = 0. PT reverses s alone and would require Δ = Z = 0.

Data

These spin-resolved energies, in meV, are made up for the exercise. Each has an independent standard error δE = 2 meV. The common wave number q₀ = 0.160 Å⁻¹ has an independent error δq = 0.003 Å⁻¹.

(τ, s): E at q = 0; E at |q| = q₀
(+, +): 2; −172
(+, −): −150; −318
(−, +): −145; −317
(−, −): −1; −171

Find Δ, Z, W and m, and test T.

Inversion of the data

Put D = ħ²q₀²/2m, with η = +1 at q = 0 and η = −1 at q₀. Then

E = (E₀ − D/2) + τsΔ/2 + sZ + τW + ηD/2.

Over the eight readings the columns 1, τs, s, τ, η are orthogonal, each of squared norm 8. Least squares therefore gives

Δ = ΣτsE/4, D = ΣηE/4, Z = ΣsE/8, W = ΣτE/8.

A sum ΣwE has variance δE²Σw². Thus δΔ = δD = δE/√2 and δZ = δW = δE/√8, uncorrelated by orthogonality:

Δ = 147.0 ± 1.4 meV
D = 171.0 ± 1.4 meV
Z = 1.0 ± 0.7 meV
W = -0.5 ± 0.7 meV

The residuals give χ² = 2.5 for 3 degrees of freedom. Z and W vanish within two standard errors, compatible with T. Δ lies 104 standard errors from zero, excluding PT. A calibration offset between the valleys would shift W, mimicking broken T, but leave Δ, D and Z unchanged.

To first order, (δm/m)² = (δD/D)² + (2δq/q₀)², so m = 0.570 ± 0.022 electron masses.

Locking

Set Z = W = 0, with rigid bands at zero temperature. Holes first fill the branches τs = +1: the valley fixes the spin, and the two pockets carry opposite Berry curvature. The other branches are reached at Fermi wave number q_F² = q₀²Δ/D. Each pocket holds q_F²/4π holes per area, so locking persists up to

p = q₀²Δ/(2πD) = 3.50 × 10¹³ cm⁻².

To first order,

(δp/p)² = (δΔ/Δ)² + (δD/D)² + (2δq/q₀)²,

a relative error of 4.0 %, dominated by the wave-number term.